# When the heavy-hole contour is concave at [100]: a program that tests the result

```python
# Result under test: the heavy-hole contour in the (001) plane is concave at
# [100] exactly when 3(g3^2-g2^2) > g2(g1-2 g2), for g2 > 0 and g1 > 2 g2.
# g1, g2, g3: Luttinger parameters; hole energy is positive; K = hbar^2/(2 m0).
# Energies in meV, wave vectors in 1/nm. phi: angle of k from [100].
# bend = (u + u'')/u with u = 1/r(phi); negative means concave. At [100] it is
# the contour's curvature times its radius k0.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar

K = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e3 * 1e18      # meV nm^2

# spin-3/2 matrices
m = np.array([1.5, 0.5, -0.5, -1.5])
Jp = np.diag(np.sqrt(3.75 - m[1:] * (m[1:] + 1)), 1).astype(complex)
J = [(Jp + Jp.T) / 2, (Jp - Jp.T) / 2j, np.diag(m).astype(complex)]
JJ = {(a, b): J[a] @ J[b] + J[b] @ J[a] for a, b in [(0, 1), (1, 2), (0, 2)]}
J2 = [j @ j for j in J]

# orbital l=1 matrices in the x,y,z basis, and l.sigma
eps = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[a, b, c], eps[a, c, b] = 1, -1
sigma = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]])]
L_SIGMA = sum(np.kron(-1j * eps[a], sigma[a]) for a in range(3))


def four_band(g, beta=0.0, level=0):
    """Heavy-hole energy from the J=3/2 matrix; beta: cubic spin term."""
    g1, g2, g3 = g

    def energy(k):
        x, y, z = k
        H = K * (g1 + 2.5 * g2) * (k @ k) * np.eye(4, dtype=complex)
        for a in range(3):
            H -= 2 * K * g2 * k[a]**2 * J2[a]
        for (a, b), M in JJ.items():
            H -= 2 * K * g3 * k[a] * k[b] * M
        if beta:
            H += beta * (x * (y*y - z*z) * J[0] + y * (z*z - x*x) * J[1]
                         + z * (x*x - y*y) * J[2])
        return np.linalg.eigvalsh(H)[level]
    return energy


def orbital_matrix(g, k):
    g1, g2, g3 = g
    M = 6 * g3 * np.outer(k, k)
    np.fill_diagonal(M, (g1 - 2 * g2) * (k @ k) + 6 * g2 * k**2)
    return K * M


def six_band(g, split):
    so = split / 3 * (np.eye(6) - L_SIGMA)
    return lambda k: np.linalg.eigvalsh(
        np.kron(orbital_matrix(g, k), np.eye(2)) + so)[0]


def eight_band(g, split, gap, Ep):
    """Adds the s-like conduction band; removes its share from the g's."""
    q = Ep / gap
    bare = (g[0] - q / 3, g[1] - q / 6, g[2] - q / 6)
    so = np.zeros((8, 8), complex)
    so[2:, 2:] = split / 3 * (np.eye(6) - L_SIGMA)
    P = np.sqrt(Ep * K)

    def energy(k):
        M = np.zeros((4, 4), complex)
        M[0, 0] = -gap - K * (k @ k)
        M[0, 1:] = 1j * P * k
        M[1:, 0] = -1j * P * k
        M[1:, 1:] = orbital_matrix(bare, k)
        return np.linalg.eigvalsh(np.kron(M, np.eye(2)) + so)[2]
    return energy


X = np.array([1.0, 0, 0])
Y = np.array([0, 1.0, 0])


def axis_radius(g, E):
    return np.sqrt(E / (K * (g[0] - 2 * abs(g[1]))))


def radius(band, phi, E, k0, side=Y):
    d = np.cos(phi) * X + np.sin(phi) * side
    return brentq(lambda r: band(r * d) - E, 0.3 * k0, 4 * k0,
                  xtol=1e-15, rtol=1e-14)


def bend(band, phi, E, k0, side=Y, h=3e-4):
    um, u0, up = [1 / radius(band, phi + s * h, E, k0, side) for s in (-1, 0, 1)]
    return 1 + (up - 2 * u0 + um) / h**2 / u0


def bend_formula(g):
    return 1 - 3 * (g[2]**2 - g[1]**2) / (abs(g[1]) * (g[0] - 2 * abs(g[1])))


def bend_any_angle(g, phi):
    A, B = 4 * g[1]**2, 3 * (g[2]**2 - g[1]**2)
    w = np.sqrt(A + B * np.sin(2 * phi)**2)
    F = g[0]**2 - 2*A - B + A * (A + B) * (3 / w**2 - 2 * g[0] / w**3)
    return F / (g[0] - w)**2


def dent_edge(band, E, k0):
    """First inflection angle and the number of sign changes up to [110]."""
    grid = np.radians(np.linspace(0, 45, 31))
    val = np.array([bend(band, p, E, k0) for p in grid])
    flips = np.where(val[:-1] * val[1:] < 0)[0]
    i = flips[0]
    edge = brentq(lambda p: bend(band, p, E, k0), grid[i], grid[i + 1], xtol=1e-6)
    return edge, len(flips)


# rough, rounded typical parameters
names = ["Si", "Ge", "GaAs"]
G = {"Si": (4.3, 0.34, 1.4), "Ge": (13.0, 4.2, 5.7), "GaAs": (7.0, 2.1, 2.9)}
SPLIT = {"Si": 44.0, "Ge": 290.0, "GaAs": 340.0}       # meV
GAP = {"Ge": 800.0, "GaAs": 1400.0}                    # direct gap, meV
EP = 26000.0                                          # Kane energy, meV
BETA = 80.0                                           # GaAs, meV nm^3
MOBILITY = {"Si": 450.0, "Ge": 1900.0, "GaAs": 400.0}  # cm^2/(V s), 300 K
E0 = 25.0                                             # contour energy, meV

# dispersion formula against the matrix, at general wave vectors
rng = np.random.default_rng(1)
for g in G.values():
    for k in rng.normal(size=(10, 3)):
        s = k[0]**2*k[1]**2 + k[1]**2*k[2]**2 + k[2]**2*k[0]**2
        root = np.sqrt(4*g[1]**2*(k @ k)**2 + 12*(g[2]**2 - g[1]**2)*s)
        assert abs(four_band(g)(k) - K*(g[0]*(k @ k) - root)) < 1e-8

# just below, at and just above the threshold, for either sign of g2
for g2 in (2.0, -2.0):
    g3c = np.sqrt(abs(g2) * (7 + abs(g2)) / 3)
    k0 = axis_radius((7, g2, g3c), E0)
    below, above = four_band((7, g2, .99*g3c)), four_band((7, g2, 1.01*g3c))
    assert min(bend(below, p, E0, k0) for p in np.linspace(0, np.pi/4, 16)) > 0
    assert bend(above, 0, E0, k0) < 0
    at = four_band((7, g2, g3c))
    assert abs(bend(at, 0, E0, k0)) < 1e-3
    assert at(np.array([k0, 0.2 * k0, 0])) > E0

# with g3 < g2 the [110] point can be concave although [100] is convex
g = (7.0, 2.9, 1.0)
k0 = axis_radius(g, E0)
assert bend(four_band(g), 0, E0, k0) > 0 > bend(four_band(g), np.pi/4, E0, k0)

R = {}


def store(label, value):
    R.setdefault(label, []).append(value)


for n in names:
    g = G[n]
    g1, g2, g3 = g
    band, k0 = four_band(g), axis_radius(g, E0)
    lhs, rhs = 3 * (g3**2 - g2**2), g2 * (g1 - 2 * g2)
    b0 = bend(band, 0, E0, k0)
    assert g1**2 > g2**2 + 3 * g3**2
    assert abs(b0 - bend_formula(g)) < 1e-3
    assert (b0 < 0) == (lhs > rhs)
    diagonal = np.array([0, 1, 1]) / np.sqrt(2)
    assert abs(bend(band, 0, E0, k0, diagonal) - b0) < 1e-3
    for p in (0.1, 0.3, 0.6, np.pi / 4):
        assert abs(bend(band, p, E0, k0) - bend_any_angle(g, p)) < 1e-3
    for f in itertools.product((0.95, 1.05), repeat=3):
        gv = tuple(np.array(g) * f)
        assert bend(four_band(gv), 0, E0, axis_radius(gv, E0)) < 0

    edge, flips = dent_edge(band, E0, k0)
    assert flips == 1 and abs(bend_any_angle(g, edge)) < 1e-3

    def velocity_angle(phi):
        k = radius(band, phi, E0, k0) * np.array([np.cos(phi), np.sin(phi), 0])
        d = 1e-5 * k0
        return np.arctan2(band(k + d*Y) - band(k - d*Y),
                          band(k + d*X) - band(k - d*X))
    assert abs(velocity_angle(1e-3) / 1e-3 - b0) < 2e-3

    low = minimize_scalar(lambda y: band(np.array([k0, y, 0])),
                          bounds=(0, 1.5 * k0), method="bounded")
    assert low.fun < E0

    # the split-off band leaves the bend at [100] unchanged at any energy
    full = six_band(g, SPLIT[n])
    for E in (5.0, E0, 100.0):
        assert abs(bend(full, 0, E, axis_radius(g, E)) - b0) < 2e-3
    edge6, _ = dent_edge(full, E0, k0)

    mass = 1 / (g1 - 2 * g2)
    # transport time, taken with the mass along the axis; a thermally averaged
    # heavy-hole mass is larger and gives a longer time
    tau = MOBILITY[n] * 1e-4 * mass * sc.m_e / sc.e
    store("gamma1 (rough input)", g1)
    store("gamma2 (rough input)", g2)
    store("gamma3 (rough input)", g3)
    store("left side 3(g3^2-g2^2)", lhs)
    store("right side g2(g1-2g2)", rhs)
    store("left/right", lhs / rhs)
    store("critical gamma3", np.sqrt(g2 * (g1 + g2) / 3))
    store("bend at [100], diagonalized", b0)
    store("bend at [100], formula", bend_formula(g))
    store("heavy-hole mass along [100] [m0]", mass)
    store("radius along [100] [1/nm]", k0)
    store("radius along [110], 4-band [1/nm]", radius(band, np.pi/4, E0, k0))
    store("radius along [110], 6-band [1/nm]", radius(full, np.pi/4, E0, k0))
    store("inflection angle, 4-band [deg]", np.degrees(edge))
    store("inflection angle, 6-band [deg]", np.degrees(edge6))
    store("velocity angle for k at 1 deg [deg]",
          np.degrees(velocity_angle(np.radians(1))))
    store("dent depth on tangent, 4-band [meV]", E0 - low.fun)
    store("split-off energy (rough input) [meV]", SPLIT[n])
    store("mobility 300 K (rough input) [cm2/Vs]", MOBILITY[n])
    store("transport time [fs]", tau * 1e15)
    store("hbar/tau from transport time [meV]", sc.hbar / tau / sc.e * 1e3)

print(f"hbar^2/(2 m0) = {K:.3f} meV nm^2")
print(f"contour energy = {E0:.1f} meV; kT at 300 K = {sc.k*300/sc.e*1e3:.2f} meV")
print(f"{'quantity':42s}" + "".join(f"{n:>10s}" for n in names))
for label, values in R.items():
    print(f"{label:42s}" + "".join(f"{v:10.3f}" for v in values))
verdicts = ["concave" if b < 0 else "convex"
            for b in R["bend at [100], diagonalized"]]
print(f"{'verdict at [100]':42s}" + "".join(f"{v:>10s}" for v in verdicts))
print("verdict unchanged for all +-5 % changes of the three gammas")

# conduction-band mixing
print(f"Kane energy (rough input) = {EP/1e3:.0f} eV")
for n in ("Ge", "GaAs"):
    g, k0 = G[n], axis_radius(G[n], E0)
    b8 = bend(eight_band(g, SPLIT[n], GAP[n], EP), 0, E0, k0)
    dq = EP / (GAP[n] + E0 + K * k0**2) - EP / GAP[n]
    geff = (g[0] + dq / 3, g[1] + dq / 6, g[2] + dq / 6)
    assert abs(b8 - bend_formula(geff)) < 2e-3
    print(f"{n}: direct gap (rough input) {GAP[n]/1e3:.1f} eV, "
          f"8-band bend at [100] {b8:.3f}")

# missing inversion symmetry in GaAs: cubic spin term only, in the plane of the
# contour; the k-linear term, which changes the bend on the axis, is left out
g, k0 = G["GaAs"], axis_radius(G["GaAs"], E0)
numeric = sorted(bend(four_band(g, BETA, lev), 0, E0, k0) for lev in (0, 1))
derived = sorted((g[0] + g[1] + 1.5*s*BETA*k0/K
                  - 3*(g[2] + s*BETA*k0/(4*K))**2/g[1]) / (g[0] - 2*g[1])
                 for s in (1, -1))
assert np.allclose(numeric, derived, atol=2e-3)
print(f"GaAs cubic spin coefficient (rough input) = {BETA:.0f} meV nm^3")
print(f"GaAs bend at [100], cubic spin term only, two branches: {numeric[0]:.3f}, {numeric[1]:.3f}")
print("ALL CHECKS PASSED")
```

It prints:

```
hbar^2/(2 m0) = 38.100 meV nm^2
contour energy = 25.0 meV; kT at 300 K = 25.85 meV
quantity                                          Si        Ge      GaAs
gamma1 (rough input)                           4.300    13.000     7.000
gamma2 (rough input)                           0.340     4.200     2.100
gamma3 (rough input)                           1.400     5.700     2.900
left side 3(g3^2-g2^2)                         5.533    44.550    12.000
right side g2(g1-2g2)                          1.231    19.320     5.880
left/right                                     4.496     2.306     2.041
critical gamma3                                0.725     4.907     2.524
bend at [100], diagonalized                   -3.496    -1.306    -1.041
bend at [100], formula                        -3.496    -1.306    -1.041
heavy-hole mass along [100] [m0]               0.276     0.217     0.357
radius along [100] [1/nm]                      0.426     0.378     0.484
radius along [110], 4-band [1/nm]              0.595     0.538     0.649
radius along [110], 6-band [1/nm]              0.886     0.580     0.673
inflection angle, 4-band [deg]                10.349    17.094    15.482
inflection angle, 6-band [deg]                25.262    20.132    17.078
velocity angle for k at 1 deg [deg]           -3.457    -1.304    -1.039
dent depth on tangent, 4-band [meV]            5.209     4.765     3.121
split-off energy (rough input) [meV]          44.000   290.000   340.000
mobility 300 K (rough input) [cm2/Vs]        450.000  1900.000   400.000
transport time [fs]                           70.678   234.841    81.223
hbar/tau from transport time [meV]             9.313     2.803     8.104
verdict at [100]                             concave   concave   concave
verdict unchanged for all +-5 % changes of the three gammas
Kane energy (rough input) = 26 eV
Ge: direct gap (rough input) 0.8 eV, 8-band bend at [100] -1.323
GaAs: direct gap (rough input) 1.4 eV, 8-band bend at [100] -1.053
GaAs cubic spin coefficient (rough input) = 80 meV nm^3
GaAs bend at [100], cubic spin term only, two branches: -1.281, -0.866
ALL CHECKS PASSED
```
